# Hall voltage of a rectangular plate short-circuited by its current contacts: a program that tests the result

```python
# Hall plate 0<x<L, 0<y<W with metal ends x=0, x=L and point probes at x=L/2.
# Result under test: G = V_H/(rho*beta*I) = 1 - cot(theta) <sin(theta P)>/<cos(theta P)>,
# P(y) = sum over odd n of (4/(n pi)) sin(n pi y/W)/cosh(n pi L/(2W)).
# beta = tan(theta) = signed mobility * field; rho = sheet resistivity;
# < > = average over y; V_H = potential at lower edge minus potential at upper edge.
# The independent road is a finite-element solution with the conductivity tensor.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as const
import mpmath

pi = np.pi


def gauss(a, b, count):
    t, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


def contact_weight(t, aspect):
    """Harmonic function on a centre line: 1 on the two far sides, 0 on the others."""
    n = np.arange(1, int(80 / (pi * aspect)) + 4, 2)
    coeff = 4 / (n * pi) / np.cosh(n * pi * aspect / 2)
    return np.sin(pi * np.outer(t, n)) @ coeff


def plate(aspect, theta, count=200):
    """Return G, two-terminal resistance / rho, and V_H / V for aspect = L/W."""
    t, w = gauss(0, 1, count)
    p = theta * contact_weight(t, aspect)
    q = theta * contact_weight(t, 1 / aspect)
    g = 1 - (w @ np.sin(p)) / (w @ np.cos(p)) / np.tan(theta)
    res = aspect * (w @ np.cos(q)) / (np.cos(theta) * (w @ np.cos(p)))
    ratio = (w @ np.sin(theta - p)) / (aspect * (w @ np.cos(q)))
    return g, res, ratio


def field(z, length, width, theta):
    """E_x - i E_y, scaled to magnitude 1 at the plate centre."""
    z = np.atleast_1d(np.asarray(z, dtype=complex))
    p = np.exp(1j * pi * z / length)
    q = np.exp(-1j * pi * (z - 1j * width) / length)
    power = 2 * theta / pi
    main = ((1 - p) / (1 + p)) ** power * ((1 + q) / (1 - q)) ** power
    n = np.arange(1, int(40 * length / (pi * width)) + 4, 2)
    u = n * pi * width / (2 * length)
    coeff = -8 * theta / (n * pi) * np.exp(-3 * u) / (1 + np.exp(-2 * u))
    rest = np.sin(np.outer(z - 0.5j * width, n * pi / length)) @ coeff
    return main * np.exp(-1j * rest)


def potential(x, y, length, width, theta):
    """Potential for V=1, integrated first along the centre line, then along y."""
    s, w = gauss(0, length, 200)
    total = w @ field(s + 0.5j * width, length, width, theta).real
    s, w = gauss(0, x, 200)
    drop = w @ field(s + 0.5j * width, length, width, theta).real
    s, w = gauss(width / 2, y, 200)
    drop += w @ (-field(x + 1j * s, length, width, theta).imag)
    return 1 - drop / total


def graded(breaks, cells):
    t = (1 - np.cos(pi * np.arange(1, cells + 1) / cells)) / 2
    parts = [np.array([breaks[0]])]
    for a, b in zip(breaks[:-1], breaks[1:]):
        parts.append(a + (b - a) * t)
    return np.concatenate(parts)


def line_matrices(x):
    """Linear-element integrals: derivative*derivative, value*value, derivative*value."""
    h = np.diff(x)

    def build(a, b, c, d):
        diagonal = np.append(a, 0.0) + np.append(0.0, d)
        return sp.diags([diagonal, b, c], [0, 1, -1], format="csr")

    half = np.full(len(h), 0.5)
    return (build(1 / h, -1 / h, -1 / h, 1 / h),
            build(h / 3, h / 6, h / 6, h / 3),
            build(-half, -half, half, half))


def fem(length, width, beta, cells=50, contact_length=0.0, probe_width=0.0):
    """Finite elements, rho=1, V=1. contact_length = contact resistance*width/rho.
    A finite probe is a floating metal strip on each edge, centred at L/2."""
    mid = length / 2
    breaks = [0, mid, length]
    if probe_width > 0:
        breaks = [0, mid - probe_width / 2, mid, mid + probe_width / 2, length]
    x = graded(breaks, cells)
    y = graded([0, width / 2, width], cells)
    kx, mx, dx = line_matrices(x)
    ky, my, dy = line_matrices(y)
    nx, ny = len(x), len(y)
    node = np.arange(nx * ny).reshape(nx, ny)
    bulk = (sp.kron(kx, my) + sp.kron(mx, ky)
            + beta * (sp.kron(dx, dy.T) - sp.kron(dx.T, dy))) / (1 + beta**2)
    bulk = bulk.tocsr()
    system, rhs = bulk, np.zeros(nx * ny)
    if contact_length > 0:
        ends = sp.csr_matrix(([1.0, 1.0], ([0, nx - 1], [0, nx - 1])), shape=(nx, nx))
        system = bulk + sp.kron(ends, my) / contact_length
        rhs[node[0]] = np.asarray(my.sum(axis=1)).ravel() / contact_length
    label = np.arange(nx * ny)
    if probe_width > 0:
        under = np.abs(x - mid) <= probe_width / 2 * (1 + 1e-9)
        for edge in (0, ny - 1):
            strip = node[under, edge]
            label[strip] = strip[0]
    unique, dof = np.unique(label, return_inverse=True)
    merge = sp.csr_matrix((np.ones(nx * ny), (np.arange(nx * ny), dof)),
                          shape=(nx * ny, len(unique)))
    small = (merge.T @ system @ merge).tocsr()
    load = merge.T @ rhs
    u = np.zeros(len(unique))
    free = np.ones(len(unique), dtype=bool)
    if contact_length == 0:
        u[dof[node[0]]] = 1.0
        free[dof[node[0]]] = False
        free[dof[node[-1]]] = False
    load = load - small @ u
    u[free] = spsolve(small[free][:, free].tocsc(), load[free])
    phi = u[dof]
    current = (bulk @ phi)[node[0]].sum()
    phi = phi.reshape(nx, ny)
    centre = int(np.argmin(np.abs(x - mid)))
    hall = phi[centre, 0] - phi[centre, -1]
    return hall / (beta * current), 1 / current, x, y, phi


# ---------- example: hole-doped graphene on oxide, rough typical values ----------
density = 2e12          # cm^-2
mobility = 5000.0       # cm^2/Vs
b_field = 1.0           # T
width = 4.0             # um
current = 10e-6         # A
temperature = 77.0      # K
fermi_velocity = 1e6    # m/s
contact_res = 300.0     # ohm um, each current contact (none at the probes)
probe = 0.4             # um
oxide = 300e-9          # m
oxide_permittivity = 3.9
e, hbar = const.e, const.hbar
n_si, mu_si = density * 1e4, mobility * 1e-4
beta = mu_si * b_field
theta = np.arctan(beta)
rho = 1 / (n_si * e * mu_si)
ideal_hall = rho * beta * current
print(f"hole density {density:.1e} cm^-2, mobility {mobility:.0f} cm2/Vs")
print(f"field {b_field:.1f} T, width {width:.1f} um, current {current*1e6:.0f} uA")
print(f"mobility*field {beta:.3f}, Hall angle {np.degrees(theta):.2f} deg")
print(f"sheet resistivity {rho:.1f} ohm, ideal Hall voltage {ideal_hall*1e3:.4f} mV")

# ---------- main sweep, formula against finite elements ----------
print("L(um)  L/W   G       G_FE    V_H(mV) R(ohm)  V_H/V   n_app(1e12 cm^-2)")
lengths = [20.0, 12.0, 8.0, 4.0, 2.0, 1.0]
rows = []
for length in lengths:
    g, res, ratio = plate(length / width, theta)
    g_fe, res_fe, xs, ys, phi = fem(length, width, beta)
    assert abs(g_fe / g - 1) < 5e-3, (length, g, g_fe)
    assert abs(res_fe / res - 1) < 5e-3, (length, res, res_fe)
    rows.append((g, res, ratio))
    if length == width:
        square = (g_fe, res_fe, xs, ys, phi)
    print(f"{length:5.1f} {length/width:5.2f}  {g:.4f}  {g_fe:.4f}  {g*ideal_hall*1e3:.4f}"
          f"  {res*rho:7.1f} {ratio:.4f}  {density/g/1e12:.3f}")
rows = np.array(rows)
assert np.all(np.diff(rows[:, 0]) < 0)      # fixed current: Hall voltage falls
assert np.all(np.diff(rows[:, 2]) > 0)      # fixed voltage, ideal contacts: Hall voltage grows
node_shift = max(abs(plate(a / width, theta, 400)[0] - plate(a / width, theta)[0])
                 for a in lengths)
assert node_shift < 1e-9
print(f"largest change of G on doubling quadrature nodes {node_shift:.1e}")
coarse = fem(width, width, beta, cells=25)[0]
assert abs(coarse - square[0]) < 5e-3
print(f"square plate: change of G_FE on halving mesh size {square[0]-coarse:.1e}")

# ---------- square plate: resistance, potential map, boundary conditions, corners ----------
assert abs(square[1] / np.sqrt(1 + beta**2) - 1) < 3e-3
print(f"square plate: R/rho from FE {square[1]:.4f}, sqrt(1+beta^2) {np.sqrt(1+beta**2):.4f}")
xs, ys, phi = square[2:]
map_error = max(abs(potential(xs[i], ys[j], width, width, theta) - phi[i, j])
                for i in (10, 30, 50, 70, 90) for j in (0, 20, 50, 80, 100))
assert map_error < 3e-3, map_error
print(f"square plate: largest potential difference, field formula - FE {map_error:.1e} V per V")
s = np.linspace(0.05, 0.95, 19) * width
for edge in (0.0, width):
    f = field(s + 1j * edge, width, width, theta)
    assert np.max(np.abs(-f.imag / f.real - beta)) < 1e-9
    f = field(edge + 1j * s, width, width, theta)
    assert np.max(np.abs(f.imag / f.real)) < 1e-9
for line in (s + 0.5j * width, width / 2 + 1j * s):
    assert np.max(np.abs(np.abs(field(line, width, width, theta)) - 1)) < 1e-9
slopes = [np.log((1 - phi[16, j]) / (1 - phi[8, j])) / np.log(xs[16] / xs[8])
          for j in (-1, 0)]
expected = [1 - 2 * theta / pi, 1 + 2 * theta / pi]
assert np.max(np.abs(np.array(slopes) - expected)) < 0.02, slopes
print(f"corner powers of potential drop, FE: upper left {slopes[0]:.3f}, lower left {slopes[1]:.3f}")
print(f"corner powers of potential drop, theory: {expected[0]:.3f}, {expected[1]:.3f}")

# ---------- cause of the loss, field reversal, strong and weak field ----------
uniform = fem(width / 2, width, beta, contact_length=1e4 * width)[0]
assert abs(uniform - 1) < 1e-3
print(f"L/W=0.5 with nearly uniform current injection: G_FE {uniform:.5f}")
assert abs(fem(width / 2, width, -beta)[0] / plate(0.5, theta)[0] - 1) < 5e-3
strong = fem(width / 2, width, 2.0)[0]
assert abs(strong / plate(0.5, np.arctan(2.0))[0] - 1) < 1e-2, strong
odd = np.arange(1, 200, 2)


def weak_g(aspect):
    return 1 - np.sum(8 / (odd * pi)**2 / np.cosh(odd * pi * aspect / 2))


assert abs(fem(width / 2, width, 0.01)[0] / weak_g(0.5) - 1) < 5e-3
strong_list = [weak_g(1.0)] + [plate(1.0, np.arctan(v))[0] for v in (0.5, 2.0, 10.0)]
assert np.all(np.diff(strong_list) > 0)
print("L/W=1: G at mobility*field -> 0, 0.5, 2, 10: "
      + ", ".join(f"{v:.4f}" for v in strong_list))

# ---------- long and short limits ----------
loss = 16 / pi**2 * theta / np.tan(theta) * np.exp(-1.5 * pi)
exact_loss = 1 - plate(3.0, theta)[0]
assert abs(loss / exact_loss - 1) < 1e-3
print(f"L/W=3: 1-G {exact_loss:.5f}, long-plate estimate {loss:.5f}")
needed = brentq(lambda a: plate(a, theta)[0] - 0.99, 1, 6)
needed_estimate = 2 / pi * np.log(16 * theta / np.tan(theta) / (pi**2 * 0.01))
assert abs(needed - needed_estimate) < 2e-3
print(f"L/W needed for 1% Hall-voltage loss {needed:.3f}, estimate {needed_estimate:.3f}")


def strip_integral(angle):
    return 2 * quad(lambda v: np.sin(4 * angle / pi * np.arctan(np.exp(-pi * v))),
                    0, 15, epsabs=1e-13, epsrel=1e-11)[0]


short = plate(0.02, theta, 400)
limit_ratio = strip_integral(theta)
limit_slope = limit_ratio / (np.sin(theta) * np.cos(theta))
assert abs(short[2] / limit_ratio - 1) < 1e-6
assert abs(short[0] / 0.02 / limit_slope - 1) < 1e-2
weak_slope = 8 * float(mpmath.catalan) / pi**2
assert abs(strip_integral(1e-4) / 1e-4 - weak_slope) < 1e-6
print(f"short plate: G/(L/W) -> {limit_slope:.4f} here, {weak_slope:.4f} in weak field")
print(f"short plate: V_H/V -> {limit_ratio:.4f} at fixed voltage with ideal contacts")

# ---------- sizes of neglected effects ----------
contact_length = contact_res / rho
print(f"contact resistance {contact_res:.0f} ohm um each end = zero-field resistance of {contact_length:.3f} um of sheet")
print(f"probe width {probe:.1f} um")
for length in (4.0, 1.0):
    base = plate(length / width, theta)[0]
    resistive = fem(length, width, beta, contact_length=contact_length)[0]
    wide = fem(length, width, beta, cells=28, probe_width=probe)[0]
    both = fem(length, width, beta, cells=28, contact_length=contact_length,
               probe_width=probe)[0]
    rough = fem(length, width, beta, cells=14, contact_length=contact_length,
                probe_width=probe)[0]
    assert base < resistive < 1 and wide < base
    assert abs(both - rough) < 0.02
    print(f"L={length:.0f} um: G ideal {base:.4f}, contact resistance {resistive:.4f}, "
          f"wide probes {wide:.4f}")
    print(f"L={length:.0f} um: G with resistive ends and perfect wide probes {both:.4f}, mesh-halving shift {both-rough:.1e}")
k_fermi = np.sqrt(pi * n_si)
free_path = hbar * k_fermi * mu_si / e
sharvin = const.h / (4 * e**2) * pi / k_fermi
fermi_energy = hbar * fermi_velocity * k_fermi
thermal = const.k * temperature
spacing = hbar * e * b_field * fermi_velocity / (hbar * k_fermi)
damp = 2 * pi**2 * thermal / spacing
oscillation = damp / np.sinh(damp) * np.exp(-pi / beta)
energy, weight = gauss(fermi_energy - 20 * thermal, fermi_energy + 20 * thermal, 200)
weight = weight / np.cosh((energy - fermi_energy) / (2 * thermal))**2
weight /= weight.sum()
hall_factor = (weight @ energy**2) * (weight @ energy**-2)
gating = (const.epsilon_0 * oxide_permittivity / oxide
          * rows[0, 1] * rho * current / (e * n_si))
print(f"mean free path {free_path*1e9:.1f} nm, divided by shortest L {free_path*1e6/lengths[-1]:.3f}")
print(f"ballistic resistance times width, both ends together {sharvin*1e6:.1f} ohm um")
print(f"temperature {temperature:.0f} K, Fermi energy {fermi_energy/e*1e3:.1f} meV, "
      f"kT {thermal/e*1e3:.2f} meV")
print(f"Landau spacing {spacing/e*1e3:.2f} meV, oscillation damping factor {oscillation:.1e}")
print(f"weak-field Hall factor if scattering time varies as 1/energy {hall_factor:.4f}")
print(f"self-gating: relative density change along longest plate {gating:.1e}")
print("all tests passed")
```

Output:

```
hole density 2.0e+12 cm^-2, mobility 5000 cm2/Vs
field 1.0 T, width 4.0 um, current 10 uA
mobility*field 0.500, Hall angle 26.57 deg
sheet resistivity 624.2 ohm, ideal Hall voltage 3.1208 mV
L(um)  L/W   G       G_FE    V_H(mV) R(ohm)  V_H/V   n_app(1e12 cm^-2)
 20.0  5.00  0.9994  0.9994  3.1189   3200.2 0.0975  2.001
 12.0  3.00  0.9865  0.9865  3.0786   1951.9 0.1577  2.027
  8.0  2.00  0.9351  0.9352  2.9183   1327.5 0.2198  2.139
  4.0  1.00  0.6966  0.6966  2.1738    697.8 0.3115  2.871
  2.0  0.50  0.3978  0.3977  1.2413    366.8 0.3384  5.028
  1.0  0.25  0.2057  0.2057  0.6420    189.0 0.3396  9.721
largest change of G on doubling quadrature nodes 1.8e-14
square plate: change of G_FE on halving mesh size -9.9e-05
square plate: R/rho from FE 1.1180, sqrt(1+beta^2) 1.1180
square plate: largest potential difference, field formula - FE 2.2e-05 V per V
corner powers of potential drop, FE: upper left 0.705, lower left 1.296
corner powers of potential drop, theory: 0.705, 1.295
L/W=0.5 with nearly uniform current injection: G_FE 0.99997
L/W=1: G at mobility*field -> 0, 0.5, 2, 10: 0.6753, 0.6966, 0.8118, 0.9481
L/W=3: 1-G 0.01350, long-plate estimate 0.01350
L/W needed for 1% Hall-voltage loss 3.191, estimate 3.191
short plate: G/(L/W) -> 0.8491 here, 0.7425 in weak field
short plate: V_H/V -> 0.3396 at fixed voltage with ideal contacts
contact resistance 300 ohm um each end = zero-field resistance of 0.481 um of sheet
probe width 0.4 um
L=4 um: G ideal 0.6966, contact resistance 0.7667, wide probes 0.6348
L=4 um: G with resistive ends and perfect wide probes 0.7057, mesh-halving shift 5.8e-04
L=1 um: G ideal 0.2057, contact resistance 0.3201, wide probes 0.1422
L=1 um: G with resistive ends and perfect wide probes 0.2570, mesh-halving shift 1.1e-03
mean free path 82.5 nm, divided by shortest L 0.082
ballistic resistance times width, both ends together 80.9 ohm um
temperature 77 K, Fermi energy 165.0 meV, kT 6.64 meV
Landau spacing 3.99 meV, oscillation damping factor 6.8e-16
weak-field Hall factor if scattering time varies as 1/energy 1.0220
self-gating: relative density change along longest plate 1.1e-03
all tests passed
```
